**Competing reaction layers: threshold, critical thickness and later growth**

In a couple α | β | γ | δ, a vanishingly thin γ layer beside a thin β layer shrinks at first if $K_\beta/K_\gamma>r_2$, and it can grow once β exceeds $x^*=(D_\beta/\kappa_\beta)[K_\beta/(r_2K_\gamma)-1]$. Here $K_i=\Delta N_i\kappa_i$ is the thin-layer flux, $\Delta N_i$ the equilibrium composition range, $\kappa_i$ the series interface constant, $D_i$ the interdiffusion coefficient and $r_2=(N_\beta-N_\delta)/(N_\gamma-N_\delta)$, with $N$ the atomic fraction of A. The program solves the time-dependent diffusion equation with moving interfaces and separate surface reactions, and compares it with the quasi-steady formulas. It asserts the turning point of a shrinking γ layer, the fate of trial layers at $0.9x^*$ and $1.1x^*$, the three initial regimes, the effect of fast interfaces, the late thickness ratio, the growth time of β alone, and the consumption and exhaustion of α. Growth rates and limiting flux ratios are also asserted against a separate count of atoms between fixed planes. For the model parameters the output gives $x^*=325$ nm and a waiting time of 1379 s. The simulated turning point is reached with about 50 nm of γ present, so the formula for it has $1/\kappa_\gamma+x_\gamma/D_\gamma$ in place of $1/\kappa_\gamma$, where $x_\gamma$ is the γ thickness. This gives a β thickness of about 334 nm, from which the simulation differs by 0.48 % at the full composition ranges and by 0.05 % at one tenth of them.

## Numerical check

```python
"""Competition of two compound layers in a planar couple alpha | beta | gamma | delta.

Result under test: a vanishingly thin gamma layer shrinks while the beta layer is thinner than
    x* = D_b * (dN_b / (r2 * dN_g * k_g) - 1 / k_b),   r2 = (N_b - N_d) / (N_g - N_d),
which is positive when dN_b*k_b > r2*dN_g*k_g.
N: atomic fraction of A; dN: equilibrium composition range across a layer;
D: interdiffusion coefficient (nm^2/s); k: series rate constant of the two interfaces
of a layer (nm/s); j: flux of A times atomic volume (nm/s), positive toward delta.
The check is a time-dependent diffusion simulation with moving interfaces.
"""
from collections import namedtuple
import numpy as np
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

# n_left, n_right: equilibrium A fractions at the two faces of a layer
Layer = namedtuple("Layer", "n_left n_right D k_left k_right")
N_A, N_B, N_G, N_D = 1.0, 2 / 3, 1 / 2, 0.0
CELLS = 12
FACES = np.arange(CELLS + 1) / CELLS
MAX_CALLS = 25000


def make_layers(scale=1.0, gamma_speed=1.0, all_speed=1.0):
    """beta and gamma; scale multiplies the composition ranges."""
    half = 0.005 * scale
    a, b = all_speed, all_speed * gamma_speed
    return [Layer(N_B + half, N_B - half, 1000.0, 40.0 * a, 40.0 * a),
            Layer(N_G + half, N_G - half, 4000.0, 3.0 * b, 6.0 * b)]


def beta_on_delta(scale=1.0):
    """beta in direct contact with delta (metastable limit at the right face)."""
    return Layer(N_B + 0.005 * scale, N_B - 0.007 * scale, 1000.0, 40.0, 24.0)


def span(p):
    return p.n_left - p.n_right


def k_series(p):
    return 1 / (1 / p.k_left + 1 / p.k_right)


def flux(p, x):
    return span(p) / (1 / k_series(p) + x / p.D)


g = 1 / (N_B - N_G)
G_B = 1 / (N_A - N_B) + g
G_G = 1 / (N_G - N_D) + g
r1 = (N_A - N_B) / (N_A - N_G)
r2 = (N_B - N_D) / (N_G - N_D)


def critical_thickness(layers, x_gamma=0.0):
    b, c = layers
    resistance = 1 / k_series(c) + x_gamma / c.D
    return b.D * (span(b) * resistance / (r2 * span(c)) - 1 / k_series(b))


def simulate(layers, x_start, t_end, event=None, alpha_gone=False):
    """Finite-volume diffusion in every layer. Unknowns: position of the alpha
    interface, layer thicknesses, and the excess u of each cell over the
    right-face equilibrium fraction.
    event(thicknesses, growth_rates) stops the run when it crosses zero;
    without one, the run stops when a layer is thinner than 0.5 nm."""
    n = len(layers)
    calls = [0]

    def derivative(t, y):
        calls[0] += 1
        if calls[0] > MAX_CALLS:
            raise RuntimeError(f"stalled at t={t}, thicknesses {y[1:n + 1]}, "
                               f"start {x_start}, layers {layers}")
        h = y[1:n + 1] / CELLS
        u = y[n + 1:].reshape(n, CELLS)
        j_in, j_out = np.zeros(n + 1), np.zeros(n + 1)
        c_in, c_out = np.full(n + 1, N_D), np.full(n + 1, N_A)
        u_face = np.empty((n, CELLS + 1))
        for i, p in enumerate(layers):
            if i == 0 and alpha_gone:
                u_face[i, 0] = u[i, 0]
            else:
                j_in[i] = (span(p) - u[i, 0]) / (1 / p.k_left + h[i] / (2 * p.D))
                u_face[i, 0] = span(p) - j_in[i] / p.k_left
            j_out[i + 1] = u[i, -1] / (1 / p.k_right + h[i] / (2 * p.D))
            u_face[i, -1] = j_out[i + 1] / p.k_right
            u_face[i, 1:-1] = 0.5 * (u[i, 1:] + u[i, :-1])
            c_in[i] = p.n_right + u_face[i, 0]
            c_out[i + 1] = p.n_right + u_face[i, -1]
        v = (j_out - j_in) / (c_out - c_in)
        out = np.empty_like(y)
        out[0] = v[0]
        out[1:n + 1] = v[1:] - v[:-1]
        du = out[n + 1:].reshape(n, CELLS)
        for i, p in enumerate(layers):
            j = np.empty(CELLS + 1)
            j[0], j[-1] = j_in[i], j_out[i + 1]
            j[1:-1] = -p.D * (u[i, 1:] - u[i, :-1]) / h[i]
            w = v[i] + (v[i + 1] - v[i]) * FACES
            du[i] = (j[:-1] - j[1:] + w[1:] * (u_face[i, 1:] - u[i])
                     - w[:-1] * (u_face[i, :-1] - u[i])) / h[i]
        return out

    u_step = np.repeat([1e-5 * span(p) for p in layers], CELLS)

    def jacobian(t, y):
        base = derivative(t, y)
        matrix = np.zeros((y.size, y.size))
        steps = np.concatenate([[0.0], 1e-6 * np.abs(y[1:n + 1]) + 1e-9, u_step])
        for k in range(1, y.size):  # no rate depends on the absolute position y[0]
            shifted = y.copy()
            shifted[k] += steps[k]
            matrix[:, k] = (derivative(t, shifted) - base) / (shifted[k] - y[k])
        return matrix

    def watch(t, y):
        x = y[1:n + 1]
        if event is None:
            return x.min() - 0.5
        return event(x, derivative(t, y)[1:n + 1])
    watch.terminal = True

    mid = (np.arange(CELLS) + 0.5) / CELLS
    u0 = [flux(p, x) * (1 / p.k_right + x * (1 - mid) / p.D)
          for p, x in zip(layers, x_start)]
    y0 = np.concatenate([[0.0], x_start] + u0)
    atol = np.concatenate([np.full(n + 1, 1e-6), np.full(n * CELLS, 1e-11)])
    sol = solve_ivp(derivative, (0, t_end), y0, method="BDF", rtol=1e-7,
                    atol=atol, jac=jacobian, events=watch)
    assert sol.success

    def total_A(y):
        x = y[1:n + 1]
        u = y[n + 1:].reshape(n, CELLS)
        inside = sum(x[i] * (p.n_right + u[i].mean()) for i, p in enumerate(layers))
        return N_A * y[0] + inside - N_D * (y[0] + x.sum())

    return {"t": sol.t[-1], "x": sol.y[1:n + 1, -1],
            "history": sol.y[1:n + 1], "stopped": sol.status == 1,
            "alpha_used": -sol.y[0, -1],
            "A_error": total_A(sol.y[:, -1]) - total_A(y0)}


# Growth rates from counting atoms between planes fixed inside the layers
def counted_rates(j_b, j_g):
    def region(n_first, n_second, gain):
        return np.linalg.solve([[1, 1], [n_first, n_second]], [0, gain])
    left = region(N_A, N_B, -j_b)
    middle = region(N_B, N_G, j_b - j_g)
    right = region(N_G, N_D, j_g)
    return np.array([left[1] + middle[0], middle[1] + right[0]])


for pair in [(0.3, 0.2), (0.05, 0.4)]:
    formula = [G_B * pair[0] - g * pair[1], G_G * pair[1] - g * pair[0]]
    assert np.allclose(counted_rates(*pair), formula, rtol=1e-10)
assert abs(brentq(lambda r: counted_rates(r, 1)[0], 0.01, 5) - r1) < 1e-9
assert abs(brentq(lambda r: counted_rates(r, 1)[1], 0.01, 5) - r2) < 1e-9

layers, narrow = make_layers(), make_layers(0.1)
beta, gamma = layers
x_crit = critical_thickness(layers)
K_b, K_g = flux(beta, 0), flux(gamma, 0)

# A shrinking gamma layer turns to growth where the formula says;
# the formula is the limit of narrow composition ranges, hence two tolerances
turns = []
for system, t_end, tolerance in [(layers, 1e4, 0.03), (narrow, 1e5, 0.004)]:
    run = simulate(system, [100.0, 120.0], t_end, lambda x, rate: rate[1])
    expected = critical_thickness(system, run["x"][1])
    assert run["stopped"] and run["x"][1] < 120
    assert abs(run["x"][0] / expected - 1) < tolerance
    assert abs(run["A_error"]) < 0.01
    turns.append((run["x"][0], run["x"][1], expected))

# Trial gamma layers on either side of the critical beta thickness
below = simulate(narrow, [0.9 * x_crit, 1.0], 5000.0)
above = simulate(narrow, [1.1 * x_crit, 1.0], 5000.0)
assert below["stopped"] and below["x"][1] < 0.51
assert not above["stopped"] and above["x"][1] > 1.5

# Three regimes, selected only by the interface speed of gamma
regimes = []
for speed in (1.0, 10.0, 100.0):
    system = make_layers(0.1, gamma_speed=speed)
    ratio = flux(system[0], 0) / flux(system[1], 0)
    run = simulate(system, [5.0, 5.0], 2000.0)
    if ratio > r2:
        assert run["stopped"] and run["x"][1] < 0.51 < run["x"][0]
        outcome = "gamma consumed"
    elif ratio < r1:
        assert run["stopped"] and run["x"][0] < 0.51 < run["x"][1]
        outcome = "beta consumed"
    else:
        assert not run["stopped"] and np.all(run["x"] > 5)
        outcome = "both grow"
    regimes.append((ratio, outcome))
assert len({outcome for _, outcome in regimes}) == 3

# Fast interfaces everywhere: gamma survives beside a beta layer far below x_crit
fast = make_layers(0.1, all_speed=1000.0)
x_crit_fast = critical_thickness(fast)
slow_run = simulate(narrow, [20.0, 1.0], 2000.0)
fast_run = simulate(fast, [20.0, 1.0], 2000.0)
assert slow_run["stopped"] and slow_run["x"][1] < 0.51
assert not fast_run["stopped"] and np.all(fast_run["x"] > [20.0, 1.0])

# Late thickness ratio x_beta/x_gamma of the bulk couple
q = beta.D * span(beta) / (gamma.D * span(gamma))
rho = max(np.roots([G_G, g * (1 - q), -q * G_B]).real)
late = simulate(narrow, [1.1 * x_crit, 1.0], 1e10)
late_ratio = late["x"][0] / late["x"][1]
assert not late["stopped"] and np.all(np.diff(late["history"][1]) > 0)
assert abs(late_ratio / rho - 1) < 0.02
assert r1 < q / rho < r2

# Waiting time and alpha consumption while beta grows alone against delta
g_alone = 1 / (N_A - N_B) + 1 / (N_B - N_D)


def growth_time(p, x):
    return (x / k_series(p) + x**2 / (2 * p.D)) / (g_alone * span(p))


film = x_crit * (N_B - N_D) / (N_A - N_D)
alone_times = []
for scale, tolerance in [(1.0, 0.05), (0.1, 0.007)]:
    p = beta_on_delta(scale)
    run = simulate([p], [1.0], 1e5, lambda x, rate: x[0] - x_crit)
    expected = growth_time(p, x_crit) - growth_time(p, 1.0)
    assert run["stopped"] and abs(run["t"] / expected - 1) < tolerance
    # the seed layer of 1 nm was not made from alpha during the run
    made_from = run["alpha_used"] * x_crit / (x_crit - 1.0)
    assert abs(made_from / film - 1) < tolerance
    alone_times.append((run["t"], expected))

# With alpha used up, gamma grows although beta is below x_crit
fed = simulate(narrow, [200.0, 5.0], 5000.0)
starved = simulate(narrow, [200.0, 5.0], 5000.0, alpha_gone=True)
c = narrow[1]


def gamma_clock(x):
    return (x / k_series(c) + x**2 / (2 * c.D)) / (G_G * span(c))


x_starved = brentq(lambda x: gamma_clock(x) - gamma_clock(5.0) - 5000.0, 5, 1000)
assert fed["stopped"] and fed["x"][1] < 0.51
assert not starved["stopped"] and abs(starved["x"][1] / x_starved - 1) < 0.03

alone = beta_on_delta()
print(f"A fractions alpha, beta, gamma, delta: {N_A:.4f} {N_B:.4f} {N_G:.4f} {N_D:.4f}")
print(f"composition ranges beta, gamma: {span(beta):.4f} {span(gamma):.4f}")
print(f"D beta, gamma: {beta.D:.0f} {gamma.D:.0f} nm^2/s")
print(f"interface constants of beta, left and right: {beta.k_left:.1f} {beta.k_right:.1f} nm/s")
print(f"interface constants of gamma, left and right: {gamma.k_left:.1f} {gamma.k_right:.1f} nm/s")
print(f"series constants beta, gamma: {k_series(beta):.3f} {k_series(gamma):.3f} nm/s")
print(f"growth coefficients G_beta, G_gamma, g: {G_B:.3f} {G_G:.3f} {g:.3f}")
print(f"flux-ratio limits r1, r2: {r1:.4f} {r2:.4f}")
print(f"zero-thickness fluxes K_beta, K_gamma: {K_b:.4f} {K_g:.4f} nm/s")
print(f"K_beta/K_gamma: {K_b / K_g:.3f}")
print(f"critical beta thickness x*: {x_crit:.2f} nm")
for x in (0.0, 100.0, 200.0, x_crit, 500.0):
    j = flux(beta, x)
    print(f"x_beta {x:.0f} nm: j_beta {j:.5f} nm/s, j_beta/K_gamma {j / K_g:.3f}, "
          f"thin-gamma rate {G_G * K_g - g * j:+.4f} nm/s")
for label, (xb, xg, expected) in zip(("full", "tenth"), turns):
    print(f"turning point, {label} ranges: x_gamma {xg:.2f} nm, x_beta simulated {xb:.2f} nm, "
          f"formula {expected:.2f} nm, deviation {100 * (xb / expected - 1):+.2f} %")
print("the next trial, regime, fast, late and starved runs use tenth ranges")
print(f"trial gamma 1 nm at 0.9 x*: down to {below['x'][1]:.2f} nm after {below['t']:.0f} s")
print(f"trial gamma 1 nm at 1.1 x*: up to {above['x'][1]:.2f} nm after {above['t']:.0f} s")
for ratio, outcome in regimes:
    print(f"two 5 nm layers, K_beta/K_gamma {ratio:.2f}: {outcome}")
print(f"all interfaces 1000 times faster: x* {x_crit_fast:.3f} nm")
print(f"fast run from beta 20, gamma 1 nm, after {fast_run['t']:.0f} s: "
      f"beta {fast_run['x'][0]:.1f}, gamma {fast_run['x'][1]:.1f} nm")
print(f"diffusion ratio q: {q:.4f}")
print(f"late x_beta/x_gamma: formula {rho:.4f}, simulated {late_ratio:.4f}")
print(f"late flux ratio j_beta/j_gamma: {q / rho:.4f}")
print(f"beta on delta: range {span(alone):.4f}, right interface {alone.k_right:.1f} nm/s, "
      f"series {k_series(alone):.3f} nm/s")
print(f"growth coefficient of beta alone g': {g_alone:.3f}")
print(f"waiting time t* from zero thickness: {growth_time(alone, x_crit):.1f} s "
      f"= {growth_time(alone, x_crit) / 60:.2f} min")
for label, (simulated, expected) in zip(("full", "tenth"), alone_times):
    print(f"time from 1 nm to x*, {label} ranges: simulated {simulated:.1f} s, "
          f"formula {expected:.1f} s")
print(f"alpha film used up at x*: {film:.2f} nm")
print(f"beta 200, gamma 5 nm, alpha present: gamma {fed['x'][1]:.2f} nm after {fed['t']:.0f} s")
print(f"same start, alpha gone: gamma {starved['x'][1]:.2f} nm after {starved['t']:.0f} s, "
      f"formula {x_starved:.2f} nm")
print("done: every assertion held")
```

Output:

```
A fractions alpha, beta, gamma, delta: 1.0000 0.6667 0.5000 0.0000
composition ranges beta, gamma: 0.0100 0.0100
D beta, gamma: 1000 4000 nm^2/s
interface constants of beta, left and right: 40.0 40.0 nm/s
interface constants of gamma, left and right: 3.0 6.0 nm/s
series constants beta, gamma: 20.000 2.000 nm/s
growth coefficients G_beta, G_gamma, g: 9.000 8.000 6.000
flux-ratio limits r1, r2: 0.6667 1.3333
zero-thickness fluxes K_beta, K_gamma: 0.2000 0.0200 nm/s
K_beta/K_gamma: 10.000
critical beta thickness x*: 325.00 nm
x_beta 0 nm: j_beta 0.20000 nm/s, j_beta/K_gamma 10.000, thin-gamma rate -1.0400 nm/s
x_beta 100 nm: j_beta 0.06667 nm/s, j_beta/K_gamma 3.333, thin-gamma rate -0.2400 nm/s
x_beta 200 nm: j_beta 0.04000 nm/s, j_beta/K_gamma 2.000, thin-gamma rate -0.0800 nm/s
x_beta 325 nm: j_beta 0.02667 nm/s, j_beta/K_gamma 1.333, thin-gamma rate +0.0000 nm/s
x_beta 500 nm: j_beta 0.01818 nm/s, j_beta/K_gamma 0.909, thin-gamma rate +0.0509 nm/s
turning point, full ranges: x_gamma 50.01 nm, x_beta simulated 335.97 nm, formula 334.38 nm, deviation +0.48 %
turning point, tenth ranges: x_gamma 50.38 nm, x_beta simulated 334.61 nm, formula 334.45 nm, deviation +0.05 %
the next trial, regime, fast, late and starved runs use tenth ranges
trial gamma 1 nm at 0.9 x*: down to 0.50 nm after 356 s
trial gamma 1 nm at 1.1 x*: up to 11.05 nm after 5000 s
two 5 nm layers, K_beta/K_gamma 10.00: gamma consumed
two 5 nm layers, K_beta/K_gamma 1.00: both grow
two 5 nm layers, K_beta/K_gamma 0.10: beta consumed
all interfaces 1000 times faster: x* 0.325 nm
fast run from beta 20, gamma 1 nm, after 2000 s: beta 73.4, gamma 228.4 nm
diffusion ratio q: 0.2500
late x_beta/x_gamma: formula 0.3190, simulated 0.3201
late flux ratio j_beta/j_gamma: 0.7836
beta on delta: range 0.0120, right interface 24.0 nm/s, series 15.000 nm/s
growth coefficient of beta alone g': 4.500
waiting time t* from zero thickness: 1379.2 s = 22.99 min
time from 1 nm to x*, full ranges: simulated 1369.0 s, formula 1378.0 s
time from 1 nm to x*, tenth ranges: simulated 13771.0 s, formula 13780.0 s
alpha film used up at x*: 216.67 nm
beta 200, gamma 5 nm, alpha present: gamma 0.50 nm after 611 s
same start, alpha gone: gamma 82.82 nm after 5000 s, formula 83.27 nm
done: every assertion held
```
